**Knudsen diffusivity of a long circular tube**

The program tests $D=d\bar v/3$ for molecules that collide only with a diffuse, thermal wall. Here $d$ is the tube diameter, $\bar v=\sqrt{8kT/\pi m}$ the mean speed, $L$ the tube length and $W$ the probability of passing through an open tube. Quadratures over the cosine law and the thermal speeds assert the flight moments, and a separate velocity-memory calculation asserts the same $D$; both give $D/(d\bar v)=0.333333$. The program also asserts that emission uniform over the hemisphere gives a mean-square step that grows logarithmically as the grazing cutoff is reduced. A simulation of 100000 three-dimensional trajectories gives $\langle z^2\rangle=30.33\,d^2$ with standard error $0.19\,d^2$, against a predicted finite-time value of $30.56\,d^2$. An integral equation for open tubes shows $W$ approaching $4d/(3L)$ from below, with ratios 0.716, 0.948 and 0.993 at $L/d=5$, 50 and 500. For the model precursor in a 200 nm hole the output gives $D=2.91\times10^{-5}$ m²/s and a long-tube flux 5.5 percent above the finite-length result.

## Check in Python

```python
"""
Result under test: molecules that collide only with the wall of a long
circular tube, and leave it by the cosine law with thermal speeds, diffuse
along the tube with D = d * vbar / 3.
  d     tube diameter             vbar  mean speed sqrt(8 k T / (pi m))
  theta angle of flight to axis   phi   transverse angle to inward normal
  q     transverse distance from an interior point to the wall
  W     probability that a molecule entering an open tube leaves at far end
Tests use reduced units d = 1 and k T / m = 1; the example uses SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_toeplitz

pi = np.pi
vbar = quad(lambda v: v**3 * np.sqrt(2 / pi) * np.exp(-v*v / 2), 0, 20)[0]
assert abs(vbar - np.sqrt(8 / pi)) < 1e-8
D_formula = vbar / 3


# Moments of one flight, from the cosine-law direction density
def cosine_average(func):
    def integrand(theta, phi):
        return func(theta, phi) * np.sin(theta)**2 * np.cos(phi) / pi
    return dblquad(integrand, -pi/2, pi/2, 0, pi)[0]


norm = cosine_average(lambda th, ph: 1.0)
mean_length = cosine_average(lambda th, ph: np.cos(ph) / np.sin(th))
mean_z2 = cosine_average(lambda th, ph: (np.cos(ph) / np.tan(th))**2)
assert abs(norm - 1) < 1e-7
assert abs(mean_length - 1) < 1e-7
assert abs(mean_z2 - 2/3) < 1e-7

# Emitted speeds are weighted by flux
flux_norm = quad(lambda v: v**3 * np.exp(-v*v / 2), 0, 20)[0]
inverse_speed = quad(lambda v: v**2 * np.exp(-v*v / 2), 0, 20)[0] / flux_norm
assert abs(inverse_speed * vbar - 1) < 1e-8
D_walk = mean_z2 / (2 * mean_length * inverse_speed)
assert abs(D_walk / D_formula - 1) < 1e-6


# Hemisphere-uniform emission: mean-square step with grazing cutoff
def uniform_z2(cutoff):
    phi_part = quad(lambda ph: np.cos(ph)**2, -pi/2, pi/2)[0]
    # theta = exp(x) resolves the small angles; both tube directions count
    theta_part = 2 * quad(lambda x: np.exp(x) * np.cos(np.exp(x))**2
                          / np.sin(np.exp(x)), np.log(cutoff),
                          np.log(pi/2), limit=200)[0]
    return phi_part * theta_part / (2 * pi)


cutoffs = [1e-2, 1e-4, 1e-6]
uniform_values = [uniform_z2(c) for c in cutoffs]
growth = np.diff(uniform_values)
assert np.all(np.abs(growth - np.log(100) / 2) < 1e-3)


# Velocity-memory route: interior points uniform over the cross-section
def distance_to_wall(r, beta):
    return -r * np.cos(beta) + np.sqrt(0.25 - (r * np.sin(beta))**2)


def interior_average(power):
    # area density 8 r dr on 0 < r < 1/2, direction density d beta / pi
    return dblquad(lambda r, b: distance_to_wall(r, b)**power * 8 * r / pi,
                   0, pi, 0, 0.5)[0]


mean_q = interior_average(1)
mean_q2 = interior_average(2)
for power, direct in ((1, mean_q), (2, mean_q2)):
    from_density = quad(lambda q: q**power * 4/pi * np.sqrt(1 - q*q), 0, 1)[0]
    assert abs(direct - from_density) < 1e-6
assert abs(mean_q - 4 / (3 * pi)) < 1e-6
inverse_transverse = quad(lambda v: np.exp(-v*v / 2), 0, 20)[0]
assert abs(inverse_transverse - np.sqrt(pi / 2)) < 1e-8
D_memory = mean_q * inverse_transverse
assert abs(D_memory / D_formula - 1) < 1e-5

# Velocity correlation and the finite-time spread it predicts
nodes, weights = np.polynomial.legendre.leggauss(300)
alpha = (nodes + 1) * pi / 4
q_nodes = np.cos(alpha)
q_weights = weights * pi / 4 * 4 / pi * np.sin(alpha)**2


def correlation(u):
    return np.sum(q_weights * -np.expm1(-q_nodes**2 / (2 * u*u)))


def predicted_spread(t):
    first = quad(lambda u: (t - u) * correlation(u), 1e-9, 1, limit=200)[0]
    second = quad(lambda u: (t - u) * correlation(u), 1, t, limit=200)[0]
    return 2 * (first + second)


tail = [u*u * correlation(u) for u in (50.0, 100.0)]
assert abs(tail[0] / tail[1] - 1) < 1e-3
limit_times = [30.0, 300.0, 3000.0]
limit_ratios = [predicted_spread(t) / (2 * D_formula * t)
                for t in limit_times]
assert limit_ratios[0] < limit_ratios[1] < limit_ratios[2] < 1
assert limit_ratios[2] > 0.995


# Three-dimensional trajectories with thermal diffuse re-emission
def simulate(count, duration, seed):
    rng = np.random.default_rng(seed)
    radius = 0.5 * np.sqrt(rng.random(count))
    angle = 2 * pi * rng.random(count)
    x, y = radius * np.cos(angle), radius * np.sin(angle)
    vx, vy, vz = rng.standard_normal((3, count))
    remaining = np.full(count, duration)
    z = np.zeros(count)
    final_z = []
    hits = 0
    while x.size:
        a = vx*vx + vy*vy
        b = x*vx + y*vy
        c = np.maximum(0.25 - x*x - y*y, 0)
        flight = (-b + np.sqrt(b*b + a*c)) / a
        ends = flight >= remaining
        final_z.append(z[ends] + vz[ends] * remaining[ends])
        go = ~ends
        flight = flight[go]
        x, y = x[go] + vx[go] * flight, y[go] + vy[go] * flight
        z = z[go] + vz[go] * flight
        remaining = remaining[go] - flight
        hits += x.size
        scale = np.hypot(x, y)
        nx, ny = -x / scale, -y / scale
        x, y = -0.5 * nx, -0.5 * ny
        normal = np.sqrt(-2 * np.log1p(-rng.random(x.size)))
        tangent = rng.standard_normal(x.size)
        vx, vy = normal*nx - tangent*ny, normal*ny + tangent*nx
        vz = rng.standard_normal(x.size)
    return np.concatenate(final_z), hits / (count * duration)


sim_count, sim_time = 100000, 30.0
positions, hit_rate = simulate(sim_count, sim_time, 12345)
sim_spread = np.mean(positions**2)
sim_error = np.std(positions**2) / np.sqrt(sim_count)
sim_prediction = predicted_spread(sim_time)
assert positions.size == sim_count
assert abs(hit_rate / vbar - 1) < 0.01
assert sim_error / sim_spread < 0.015
# five standard errors allow for the sampling noise
assert abs(sim_spread - sim_prediction) < 5 * sim_error


# Open tube of finite length
def pass_probability(s):
    a = s + np.sqrt(1 + s*s)
    return 1 / (2 * a*a * np.sqrt(1 + s*s))


def pass_from_angles(s):
    def integrand(phi):
        limit = np.arctan2(np.cos(phi), s)
        return np.cos(phi) * (limit/2 - np.sin(2*limit)/4) / pi
    return quad(integrand, -pi/2, pi/2)[0]


for s in (0.1, 0.7, 2.0, 6.0):
    assert abs(pass_probability(s) / pass_from_angles(s) - 1) < 1e-6


def pass_integral(s):
    """Integral of pass_probability from s to infinity."""
    return 1 / (4 * (s + np.sqrt(1 + s*s))**2)


for s in (0.0, 0.8, 3.0):
    numeric = quad(pass_probability, s, np.inf)[0]
    assert abs(pass_integral(s) - numeric) < 1e-7


def transmission(length, cells):
    """Wall cells must be much narrower than the tube diameter: spreading
    molecules evenly over a cell of width h adds an error of order h*h."""
    h = length / cells
    edge = pass_integral(np.linspace(0, length, cells + 1))
    column = np.empty(cells)
    column[0] = 2 * (edge[0] - edge[1]) / h
    column[1:] = -(edge[:-2] - 2*edge[1:-1] + edge[2:]) / h
    first_hit = 4 * (edge[:-1] - edge[1:])
    leave_far = ((edge[:-1] - edge[1:]) / h)[::-1]
    eventual = solve_toeplitz(column, leave_far)
    return 4 * edge[-1] + np.sum(first_hit * eventual)


tube_lengths = [5.0, 50.0, 500.0]
tube_cells = [1000, 4000, 16000]
tube_W = [transmission(s, n) for s, n in zip(tube_lengths, tube_cells)]
coarse_W = [transmission(s, n // 2) for s, n in zip(tube_lengths, tube_cells)]
for fine, coarse in zip(tube_W, coarse_W):
    assert abs(fine / coarse - 1) < 2e-3
tube_ratios = [W * 3 * s / 4 for W, s in zip(tube_W, tube_lengths)]
assert tube_ratios[0] < tube_ratios[1] < tube_ratios[2] < 1
assert tube_ratios[2] > 0.985

# Worked example with round model parameters, SI units
mass_u, temperature = 100.0, 900.0
diameter, length = 200e-9, 10e-6
pressure, collision_diameter = 10.0, 0.5e-9
mass = mass_u * const.atomic_mass
thermal_energy = const.k * temperature
speed = np.sqrt(8 * thermal_energy / (pi * mass))
diffusivity = diameter * speed / 3
density = pressure / thermal_energy
free_path = 1 / (np.sqrt(2) * pi * collision_diameter**2 * density)
diffusion_time = length**2 / (2 * diffusivity)
wall_hits = diffusion_time * speed / diameter
flux_long = diffusivity * density / length
example_W = transmission(length / diameter, 4000)
flux_finite = density * speed / 4 * example_W
assert free_path > 10 * length

print("REDUCED UNITS: d = 1, kT/m = 1")
print(f"mean flight length / d: {mean_length:.6f}")
print(f"mean-square axial step / d^2: {mean_z2:.6f}")
print(f"flux-weighted mean of 1/v, times vbar: {inverse_speed*vbar:.6f}")
print(f"D/(d vbar), random walk: {D_walk/vbar:.6f}")
print(f"mean transverse wall distance / d: {mean_q:.6f}")
print(f"D/(d vbar), velocity memory: {D_memory/vbar:.6f}")
for c, value in zip(cutoffs, uniform_values):
    print(f"uniform emission, cutoff {c:.0e} rad, <z^2>/d^2: {value:.4f}")
for t, ratio in zip(limit_times, limit_ratios):
    print(f"predicted <z^2>/(2Dt) at reduced time {t:.0f}: {ratio:.5f}")
print(f"simulated molecules: {sim_count}")
print(f"simulation reduced time: {sim_time:.0f}")
print(f"simulated hit rate / (vbar/d): {hit_rate/vbar:.4f}")
print(f"simulated <z^2>/d^2: {sim_spread:.3f}")
print(f"standard error of <z^2>/d^2: {sim_error:.3f}")
print(f"predicted <z^2>/d^2: {sim_prediction:.3f}")
for s, W, ratio in zip(tube_lengths, tube_W, tube_ratios):
    print(f"L/d = {s:.0f}: W = {W:.5f}, W/(4d/3L) = {ratio:.3f}")
print("WORKED EXAMPLE")
print(f"molecular mass: {mass_u:.0f} u")
print(f"temperature: {temperature:.0f} K")
print(f"tube diameter: {diameter*1e9:.0f} nm")
print(f"tube length: {length*1e6:.0f} micrometre")
print(f"entrance pressure: {pressure:.0f} Pa")
print(f"collision diameter: {collision_diameter*1e9:.1f} nm")
print(f"mean speed: {speed:.2f} m/s")
print(f"Knudsen diffusivity: {diffusivity:.4e} m^2/s")
print(f"Knudsen diffusivity: {diffusivity*1e4:.4f} cm^2/s")
print(f"mean time between wall hits: {diameter/speed*1e9:.4f} ns")
print(f"entrance number density: {density:.4e} m^-3")
print(f"molecular mean free path: {free_path*1e3:.3f} mm")
print(f"diffusion time L^2/(2D): {diffusion_time*1e6:.4f} microsecond")
print(f"wall hits in diffusion time: {wall_hits:.0f}")
print(f"long-tube transmission 4d/(3L): {4*diameter/(3*length):.5f}")
print(f"finite-tube transmission: {example_W:.5f}")
print(f"long-tube flux: {flux_long:.4e} m^-2 s^-1")
print(f"finite-tube flux: {flux_finite:.3e} m^-2 s^-1")
print(f"long-tube flux excess: {100*(flux_long/flux_finite-1):.1f} percent")
print("all assertions hold")
```

Output:

```
REDUCED UNITS: d = 1, kT/m = 1
mean flight length / d: 1.000000
mean-square axial step / d^2: 0.666667
flux-weighted mean of 1/v, times vbar: 1.000000
D/(d vbar), random walk: 0.333333
mean transverse wall distance / d: 0.424413
D/(d vbar), velocity memory: 0.333333
uniform emission, cutoff 1e-02 rad, <z^2>/d^2: 2.1492
uniform emission, cutoff 1e-04 rad, <z^2>/d^2: 4.4517
uniform emission, cutoff 1e-06 rad, <z^2>/d^2: 6.7543
predicted <z^2>/(2Dt) at reduced time 30: 0.95768
predicted <z^2>/(2Dt) at reduced time 300: 0.99396
predicted <z^2>/(2Dt) at reduced time 3000: 0.99922
simulated molecules: 100000
simulation reduced time: 30
simulated hit rate / (vbar/d): 1.0012
simulated <z^2>/d^2: 30.330
standard error of <z^2>/d^2: 0.193
predicted <z^2>/d^2: 30.565
L/d = 5: W = 0.19094, W/(4d/3L) = 0.716
L/d = 50: W = 0.02528, W/(4d/3L) = 0.948
L/d = 500: W = 0.00265, W/(4d/3L) = 0.993
WORKED EXAMPLE
molecular mass: 100 u
temperature: 900 K
tube diameter: 200 nm
tube length: 10 micrometre
entrance pressure: 10 Pa
collision diameter: 0.5 nm
mean speed: 436.52 m/s
Knudsen diffusivity: 2.9102e-05 m^2/s
Knudsen diffusivity: 0.2910 cm^2/s
mean time between wall hits: 0.4582 ns
entrance number density: 8.0477e+20 m^-3
molecular mean free path: 1.119 mm
diffusion time L^2/(2D): 1.7181 microsecond
wall hits in diffusion time: 3750
long-tube transmission 4d/(3L): 0.02667
finite-tube transmission: 0.02528
long-tube flux: 2.3420e+21 m^-2 s^-1
finite-tube flux: 2.220e+21 m^-2 s^-1
long-tube flux excess: 5.5 percent
all assertions hold
```
